**Scaling of a reaction front between initially separated reactants**

The program tests the late-time law $R=(J/w)F((x-x_f)/w)$ for A + B → C, with $x_f=2\lambda\sqrt t$, $J=j_0/\sqrt t$ and $w=(D_aD_b/(kJ))^{1/3}$. Here $D_a$ and $D_b$ are the diffusivities, $k$ is the rate constant, $J$ is the reactant flux into the front and $F$ is the universal inner profile. The full equations are integrated in $x/\sqrt t$ and $\ln t$, a change of variables that does not assume the front scaling. Assertions compare their width and peak exponents, prefactors, rate profile, front position, total rate and outer field with the derived results. Between $ka_0t=10^5$ and $10^6$, with $a_0$ the initial concentration of A, the exponents are 0.1665 for the width and −0.6666 for the peak rate. In the symmetric case the program also asserts that the peak error falls close to $t^{-2/3}$; the output gives an exponent of about −0.67. The remaining output gives the metal–ligand example and the estimated sizes of effects that the model neglects.

## Program and output

```python
"""
Result under test: for A + B -> C with A and B initially separated,
  a_t = Da a_xx - k a b,   b_t = Db b_xx - k a b,
the late-time rate R = k a b is (J/w) F((x - xf)/w), with
  xf = 2 lam sqrt(t), J = j0/sqrt(t), w = (Da Db/(k J))**(1/3),
so the width grows as t^(1/6) and the peak rate falls as t^(-2/3).
F = A (A + z), where A'' = A (A + z), A -> 0 on the right, A -> -z on the left.
S0 = A(0); sigma = rms width of F.
Scaled units: concentration a0, time 1/(k a0), length sqrt(Da/(k a0)).
In these units Da = a0 = k = 1, d = Db/Da, q = b0/a0.
The full equations are integrated in eta = x/sqrt(t) and tau = ln t,
which is an exact change of variables.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import odeint, solve_bvp, simpson
from scipy.optimize import brentq
from scipy.special import erfc, airy


def outer_solution(d, q):
    """Front coefficient lam and flux coefficient j0 in scaled units."""
    def flux_a(lam):
        return np.exp(-lam**2) / erfc(-lam) / np.sqrt(np.pi)

    def flux_b(lam):
        y = lam / np.sqrt(d)
        return q * np.sqrt(d / np.pi) * np.exp(-y**2) / erfc(y)

    lam = brentq(lambda s: flux_a(s) - flux_b(s), -1.5, 1.5, xtol=1e-14)
    return lam, flux_a(lam)


def simulate(d, q, times, n, d_product=0.5, back=0.0):
    """Integrate a, b and product c; back = scaled dissociation rate."""
    centre = 2 * outer_solution(d, q)[0]      # only places the fine grid
    fine, span = 0.05, 10.0
    u_max = np.arcsinh(span / fine)
    u = np.linspace(-u_max, u_max, n)
    du = u[1] - u[0]
    eta = centre + fine * np.sinh(u)
    cell = fine * np.cosh(u) * du
    gap = fine * np.cosh(0.5 * (u[1:] + u[:-1])) * du
    diffusivity = np.array([1.0, d, d_product])
    drift = (eta / (4 * cell))[1:-1, None]

    def rhs(tau, y):
        f = y.reshape(n, 3)
        grad = diffusivity * (f[1:] - f[:-1]) / gap[:, None]
        out = np.zeros_like(f)
        out[1:-1] = ((grad[1:] - grad[:-1]) / cell[1:-1, None]
                     + drift * (f[2:] - f[:-2]))
        rate = np.exp(tau) * (f[:, 0] * f[:, 1] - back * f[:, 2])[1:-1]
        out[1:-1, 0] -= rate
        out[1:-1, 1] -= rate
        out[1:-1, 2] += rate
        return out.ravel()

    start = np.zeros((n, 3))
    start[:, 0] = 0.5 * erfc(eta / 2)
    start[:, 1] = 0.5 * q * erfc(-eta / (2 * np.sqrt(d)))
    taus = np.log(np.concatenate(([1e-3], times)))
    y = odeint(rhs, start.ravel(), taus, tfirst=True, ml=3, mu=3,
               rtol=1e-8, atol=1e-13, mxstep=50000)
    assert np.all(np.isfinite(y))
    return eta, cell, y[1:].reshape(len(times), n, 3)


def measure(eta, cell, f, t, back=0.0):
    """Peak, rms width, total rate, centre (eta) and full half-height width."""
    rate = f[:, 0] * f[:, 1] - back * f[:, 2]
    i = int(np.argmax(rate))
    c2, c1, c0 = np.polyfit(eta[i-1:i+2] - eta[i], rate[i-1:i+2], 2)
    peak = c0 - c1**2 / (4 * c2)
    weight = np.where(rate > 1e-6 * peak, rate, 0.0) * cell
    area = weight.sum()
    mean = (weight * eta).sum() / area
    rms = np.sqrt((weight * (eta - mean)**2).sum() / area)
    half = peak / 2
    left = np.where(rate[:i] < half)[0][-1]
    right = i + np.where(rate[i:] < half)[0][0]
    x_left = np.interp(half, rate[left:left+2], eta[left:left+2])
    x_right = np.interp(half, rate[right-1:right+1][::-1],
                        eta[right-1:right+1][::-1])
    root_t = np.sqrt(t)
    return peak, rms * root_t, area * root_t, mean, (x_right - x_left) * root_t


# ---- universal inner profile on the half line z > 0 (even F) ----
z_end = 12.0
z0 = np.linspace(0, z_end, 400)
inner = solve_bvp(lambda z, y: np.vstack((y[1], y[0] * (y[0] + z))),
                  lambda ya, yb: np.array([ya[1] + 0.5, yb[0]]),
                  z0, np.vstack((0.6 * np.exp(-z0), -0.6 * np.exp(-z0))),
                  tol=1e-9, max_nodes=50000)
assert inner.success
z = np.linspace(0, z_end, 2401)
A = inner.sol(z)[0]
F = A * (A + z)
S0 = A[0]
sigma = np.sqrt(2 * simpson(z**2 * F, x=z))
upper = np.sqrt(z**2 / 4 + 4**(-2/3)) - z / 2
near = z <= 6
assert np.all(A[near] > 0) and np.all(A[near] < upper[near])
assert np.max(np.diff(F[::10])) < 1e-8          # single peak at z = 0
tail = inner.sol(7.0)[0] / inner.sol(5.0)[0]
tail_airy = airy(7.0)[0] / airy(5.0)[0]
assert abs(tail / tail_airy - 1) < 5e-3


def scaling_law(d, j0, t):
    """Length w, rms width and peak rate in scaled units."""
    J = j0 / np.sqrt(t)
    w = (d / J)**(1/3)
    return w, sigma * w, S0**2 * J / w


# ---- example inputs: metal ion and ligand in a water-based gel ----
Da, Db = 1e-5, 5e-6             # cm2/s
a0, b0 = 1e-3, 1e-3             # mol/L
k = 1e3                         # L/(mol s)
stability = 1e8                 # L/mol, binding constant of the product
D_product = 5e-6                # cm2/s
d, q, dp = Db / Da, b0 / a0, D_product / Da
length_um = np.sqrt(Da / (k * a0)) * 1e4
rate_unit = k * a0**2 * 1e6     # umol/(L s)
seconds = np.array([60.0, 600.0, 3600.0, 36000.0])
times = np.concatenate((k * a0 * seconds, [1e5, 1e6]))
lam, j0 = outer_solution(d, q)

eta, cell, fields = simulate(d, q, times, 1001, dp)
full = np.array([measure(eta, cell, f, t) for f, t in zip(fields, times)])
eta_c, cell_c, fields_c = simulate(d, q, times, 501, dp)
coarse = np.array([measure(eta_c, cell_c, f, t)
                   for f, t in zip(fields_c, times)])
law = np.array([scaling_law(d, j0, t) for t in times])

# ---- exponents, prefactors, profile, position, total rate ----
p_width = np.log(full[-1, 1] / full[-2, 1]) / np.log(times[-1] / times[-2])
p_peak = np.log(full[-1, 0] / full[-2, 0]) / np.log(times[-1] / times[-2])
assert abs(p_width - 1/6) < 0.005 and abs(p_peak + 2/3) < 0.005
dev_width = full[:, 1] / law[:, 1] - 1
dev_peak = full[:, 0] / law[:, 2] - 1
epsilon = law[:, 0] / np.sqrt(times)
assert np.all(np.abs(dev_width) < epsilon)
assert np.all(np.abs(dev_peak) < epsilon)
assert abs(dev_width[-1]) < 0.01 and abs(dev_peak[-1]) < 0.01
grid_shift = np.max(np.abs(coarse[:, :2] / full[:, :2] - 1))
assert grid_shift < 0.01

t_last, last = times[-1], fields[-1]
w_last = law[-1, 0]
J_last = j0 / np.sqrt(t_last)
total_error = full[-1, 2] / J_last - 1
assert abs(total_error) < 0.01
z_sim = (eta - 2 * lam) * np.sqrt(t_last) / w_last
window = np.abs(z_sim) < 6
F_sim = last[:, 0] * last[:, 1] * w_last / J_last
F_ref = np.interp(np.abs(z_sim[window]), z, F)
profile_error = np.max(np.abs(F_sim[window] - F_ref)) / S0**2
assert profile_error < 0.02
assert abs(full[-1, 3] - 2 * lam) * np.sqrt(t_last) / w_last < 0.05
outside = eta < 2 * lam - 0.2
a_outer = 1 - erfc(-eta[outside] / 2) / erfc(-lam)
outer_error = np.max(np.abs(last[outside, 0] - a_outer))
assert outer_error < 2e-3

# ---- symmetric case: peak error should fall as t^(-2/3) ----
t_sym = np.array([300.0, 3000.0])
lam_s, j0_s = outer_solution(1.0, 1.0)
eta_s, cell_s, fields_s = simulate(1.0, 1.0, t_sym, 1001)
dev_sym = np.array([measure(eta_s, cell_s, f, t)[0]
                    / scaling_law(1.0, j0_s, t)[2] - 1
                    for f, t in zip(fields_s, t_sym)])
p_error = np.log(abs(dev_sym[1] / dev_sym[0])) / np.log(t_sym[1] / t_sym[0])
assert abs(lam_s) < 1e-10 and abs(p_error + 2/3) < 0.05

# ---- neglected effects for the example at one hour ----
hour = 2
t_hour = times[hour]
back = 1 / (stability * a0)
eta_r, cell_r, fields_r = simulate(d, q, [t_hour], 1001, dp, back)
reverse = measure(eta_r, cell_r, fields_r[0], t_hour, back)
back_peak = reverse[0] / full[hour, 0] - 1
back_width = reverse[4] / full[hour, 4] - 1
y_p = lam / np.sqrt(dp)
plateau = j0 * np.sqrt(np.pi / dp) * np.exp(y_p**2) / (
    1 / erfc(-y_p) + 1 / erfc(y_p))
assert abs(last[:, 2].max() / plateau - 1) < 0.02
back_ratio = back * plateau / law[hour, 2]
t_equal_days = seconds[hour] * back_ratio**(-1.5) / const.day

salt, D_salt, charge = 0.1, 2e-5, 2             # mol/L, cm2/s, -
migration = charge**2 * Da * a0 / (2 * salt * D_salt + charge**2 * Da * a0)
T, E_k, E_D = 298.15, 50e3, 18e3                # K, J/mol, J/mol
drift_width = (-E_k / 3 + E_D / 2) / (const.R * T**2)
tube = 5.0                                      # cm, half length
depletion = erfc(tube / np.sqrt(4 * Da * seconds[-1])) / erfc(-lam)
d_rho, viscosity = 1e-4, 0.01                   # g/cm3, g/(cm s)
gel_perm, radius = 1e-12, 0.1                   # cm2, cm
push = d_rho * const.g * 100 / viscosity
gel_shift_nm = gel_perm * push * seconds[hour] * 1e7
open_speed_um = radius**2 / 8 * push * 1e4
w_cm = law[hour, 0] * length_um * 1e-4
a_front = S0 * j0 / np.sqrt(t_hour) * law[hour, 0] * a0
molecules = a_front * 1e-3 * w_cm**3 * const.N_A
contact = 0.5e-7                                # cm
k_limit = 4 * np.pi * (Da + Db) * contact * const.N_A * 1e-3

print(f"Inner profile: S0 = {S0:.5f}, peak F(0) = {S0**2:.5f}")
print(f"Inner profile: rms width sigma = {sigma:.5f}")
print(f"Tail ratio A(7)/A(5) = {tail:.5f}, Airy {tail_airy:.5f}")
print(f"Da = {Da:.1e} cm2/s, Db = {Db:.1e} cm2/s")
print(f"a0 = {a0*1e3:.1f} mmol/L, b0 = {b0*1e3:.1f} mmol/L")
print(f"k = {k:.0f} L/(mol s), 1/(k a0) = {1/(k*a0):.2f} s")
print(f"Length unit sqrt(Da/(k a0)) = {length_um:.2f} um")
print(f"Rate unit k a0^2 = {rate_unit:.1f} umol/(L s)")
print(f"Scaled lam = {lam:.5f}, scaled j0 = {j0:.5f}")
print("Time s | w um | W law um | W full um | epsilon")
for i, s in enumerate(seconds):
    print(f"{s:7.0f} | {law[i,0]*length_um:.2f} | {law[i,1]*length_um:.2f}"
          f" | {full[i,1]*length_um:.2f} | {epsilon[i]:.4f}")
print("Time s | peak law | peak full, umol/(L s)")
for i, s in enumerate(seconds):
    print(f"{s:7.0f} | {law[i,2]*rate_unit:.4f} | {full[i,0]*rate_unit:.4f}")
print(f"Front position at 1 h: law {2*lam*np.sqrt(t_hour)*length_um:.1f} um,"
      f" full {full[hour,3]*np.sqrt(t_hour)*length_um:.1f} um")
print(f"Exponents, scaled t 1e5 to 1e6: W {p_width:.5f}, peak {p_peak:.5f}")
span_t = np.log(seconds[3] / seconds[1])
print(f"Exponents, 600 to 36000 s: W {np.log(full[3,1]/full[1,1])/span_t:.4f},"
      f" peak {np.log(full[3,0]/full[1,0])/span_t:.4f}")
print(f"Errors of law at scaled t 1e6: W {100*dev_width[-1]:.3f} %,"
      f" peak {100*dev_peak[-1]:.3f} %")
print(f"Total rate against J at 1e6: {100*total_error:.3f} %")
print(f"Largest profile error at 1e6: {100*profile_error:.2f} % of peak")
print(f"Largest outer-field error at 1e6: {outer_error:.1e} a0")
print(f"Largest shift on halving the grid points: {100*grid_shift:.3f} %")
print(f"Symmetric peak error at scaled t 300, 3000: "
      f"{100*dev_sym[0]:.3f} %, {100*dev_sym[1]:.3f} %")
print(f"Exponent of symmetric peak error: {p_error:.4f}")
print(f"Binding constant {stability:.0e} L/mol, D of C {D_product:.0e} cm2/s")
print(f"Product at front, zero-width limit: {plateau*a0*1e3:.4f} mmol/L")
print(f"Back rate / peak rate at 1 h, estimate: {100*back_ratio:.2f} %")
print(f"Back reaction at 1 h, full: net peak {100*back_peak:.2f} %,"
      f" half-height width {100*back_width:.2f} %")
print(f"Estimated time of equal back and peak rate: {t_equal_days:.0f} days")
print(f"Salt {salt} mol/L: current share of A {100*migration:.2f} %")
print(f"Activation energies: k {E_k/1e3:.0f}, D {E_D/1e3:.0f} kJ/mol")
print(f"Width change per 1 K at {T} K: {100*drift_width:.2f} %")
print(f"Depletion of A at {tube:.0f} cm after 10 h: {depletion:.1e} of a0")
print(f"Density step {d_rho:.0e} g/cm3, gel permeability {gel_perm:.0e} cm2")
print(f"Buoyant shift in gel in 1 h: {gel_shift_nm:.2f} nm")
print(f"One-way buoyant speed, tube radius {radius} cm: {open_speed_um:.0f} um/s")
print(f"A molecules in w^3 at 1 h: {molecules:.1e},"
      f" relative noise {molecules**-0.5:.1e}")
print(f"Diffusion-limited k, contact 0.5 nm: {k_limit:.1e} L/(mol s)")
print("OK")
```

Running it gives:

```
Inner profile: S0 = 0.54535, peak F(0) = 0.29741
Inner profile: rms width sigma = 1.37931
Tail ratio A(7)/A(5) = 0.00692, Airy 0.00692
Da = 1.0e-05 cm2/s, Db = 5.0e-06 cm2/s
a0 = 1.0 mmol/L, b0 = 1.0 mmol/L
k = 1000 L/(mol s), 1/(k a0) = 1.00 s
Length unit sqrt(Da/(k a0)) = 31.62 um
Rate unit k a0^2 = 1000.0 umol/(L s)
Scaled lam = 0.12914, scaled j0 = 0.48463
Time s | w um | W law um | W full um | epsilon
     60 | 63.22 | 87.21 | 87.93 | 0.2581
    600 | 92.80 | 128.00 | 128.55 | 0.1198
   3600 | 125.09 | 172.54 | 172.97 | 0.0659
  36000 | 183.61 | 253.26 | 253.57 | 0.0306
Time s | peak law | peak full, umol/(L s)
     60 | 9.3070 | 9.4492
    600 | 2.0051 | 2.0065
   3600 | 0.6073 | 0.6067
  36000 | 0.1308 | 0.1307
Front position at 1 h: law 490.1 um, full 490.0 um
Exponents, scaled t 1e5 to 1e6: W 0.16652, peak -0.66657
Exponents, 600 to 36000 s: W 0.1659, peak -0.6670
Errors of law at scaled t 1e6: W 0.055 %, peak -0.040 %
Total rate against J at 1e6: 0.002 %
Largest profile error at 1e6: 0.06 % of peak
Largest outer-field error at 1e6: 1.4e-05 a0
Largest shift on halving the grid points: 0.047 %
Symmetric peak error at scaled t 300, 3000: 0.785 %, 0.167 %
Exponent of symmetric peak error: -0.6728
Binding constant 1e+08 L/mol, D of C 5e-06 cm2/s
Product at front, zero-width limit: 0.6019 mmol/L
Back rate / peak rate at 1 h, estimate: 0.99 %
Back reaction at 1 h, full: net peak -0.18 %, half-height width 0.12 %
Estimated time of equal back and peak rate: 42 days
Salt 0.1 mol/L: current share of A 0.99 %
Activation energies: k 50, D 18 kJ/mol
Width change per 1 K at 298.15 K: -1.04 %
Depletion of A at 5 cm after 10 h: 3.3e-09 of a0
Density step 1e-04 g/cm3, gel permeability 1e-12 cm2
Buoyant shift in gel in 1 h: 0.35 nm
One-way buoyant speed, tube radius 0.1 cm: 123 um/s
A molecules in w^3 at 1 h: 2.1e+10, relative noise 7.0e-06
Diffusion-limited k, contact 0.5 nm: 5.7e+09 L/(mol s)
OK
```
